**Oatley's series rule against Clausing's equation for two joined cylinders**

For two equal tubes of length-to-diameter ratio 1, each with transmission probability $W_1=0.5142$, Oatley's rule $W=W_1/(2-W_1)$ gives 0.3461, while Clausing's equation for the joined tube gives 0.3566. The program asserts the disk and wall view factors $F$, $G$ and $K$ against their defining surface integrals or against one another by quadrature. It also asserts that the alternating sum of the $q_k$, the probabilities of at least $k$ crossings of the joint, reproduces the Clausing value. Independent trajectory simulations are required to agree with both transmissions and, when molecules are scrambled at each crossing, with Oatley's value, within 4.5 standard errors. The output shows that a molecule crossing the joint for the first time passes the second tube with probability 0.537 instead of 0.514, which accounts for 76% of the gap. Keeping only the polar angles of the exit stream gives 0.577, so correlations with position and azimuth offset part of the beaming. For a 100 nm wide, 200 nm deep hole in silane, the program also sizes gas collisions, molecular size, a narrower hole, partly specular reflection and wall loss.

## Program and output

```python
"""
Result under test: two equal cylinders with length/diameter = 1, joined in line.
Oatley's rule 1/W = 1/Wa + 1/Wb - 1 gives about 0.346, while the Clausing
integral equation for the joined tube gives about 0.357. The rule redraws every
molecule at the joint from a cosine stream and so neglects beaming.

Symbols (all lengths in units of the diameter):
  W    transmission probability, free-molecular flow, diffuse walls
  F(z) view factor disk -> equal coaxial disk at distance z
  G(z) view factor wall ring -> disk at distance z
  K(z) view factor density wall ring -> wall ring at distance z
  q_k  probability that a molecule crosses the joint at least k times
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def F(z):
    return (np.sqrt(1 + z * z) - z) ** 2


def G(z):
    return (1 + 2 * z * z) / (2 * np.sqrt(1 + z * z)) - z


def K(z):
    return 1 - z * (z * z + 1.5) / (1 + z * z) ** 1.5


def gauss_nodes(count, length):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * length * (x + 1), 0.5 * length * w


def wall_matrix(x, w, length, survive=1.0):
    """Matrix of 1 - survive*K, with the cusp of K treated by subtraction."""
    kernel = K(np.abs(x[:, None] - x[None, :]))
    kernel_integral = 1 - G(x) - G(length - x)
    matrix = -survive * kernel * w[None, :]
    matrix[np.diag_indices(len(x))] += (
        1 - survive * kernel_integral + survive * (kernel @ w))
    return matrix


def clausing(length, loss=0.0, count=200):
    x, w = gauss_nodes(count, length)
    survive = 1 - loss
    arrivals = np.linalg.solve(wall_matrix(x, w, length, survive), 4 * G(x))
    return F(length) + survive * (w @ (arrivals * G(length - x)))


def oatley(wa, wb):
    return 1 / (1 / wa + 1 / wb - 1)


# ---- view factors from their defining surface integrals ----
for z in (0.3, 1.0, 2.0):
    def disk_integrand(rho):
        overlap = 0.5 * np.arccos(rho) - 0.5 * rho * np.sqrt(1 - rho * rho)
        return 2 * rho * overlap * z * z / (z * z + rho * rho) ** 2

    def ring_integrand(phi):
        chord2 = 0.5 * (1 - np.cos(phi))
        return 0.5 * chord2 ** 2 / (np.pi * (chord2 + z * z) ** 2)

    assert abs(quad(disk_integrand, 0, 1)[0] / (np.pi / 4) - F(z)) < 1e-7
    assert abs(quad(ring_integrand, 0, 2 * np.pi)[0] - K(z)) < 1e-7
    assert abs(quad(K, z, 5)[0] - (G(z) - G(5.0))) < 1e-8
    assert abs(quad(lambda s: 4 * G(s), 0, z)[0] - (1 - F(z))) < 1e-8

# ---- integral equation for the single and the joined tube ----
W1 = clausing(1.0)
W2 = clausing(2.0)
W_oatley = oatley(W1, W1)
assert abs(W2 - clausing(2.0, count=130)) < 2e-6   # quadrature convergence
assert round(W_oatley, 3) == 0.346 and round(W2, 3) == 0.357

# ---- exact count of joint crossings; x = distance from the joint ----
x, w = gauss_nodes(200, 1.0)
half_matrix = wall_matrix(x, w, 1.0)
across = K(x[:, None] + x[None, :])
arrivals = np.linalg.solve(half_matrix, 4 * G(1 - x))
q = [F(1.0) + w @ (arrivals * G(x))]
landing = 4 * G(1 + x) + across @ (w * arrivals)
for _ in range(60):
    arrivals = np.linalg.solve(half_matrix, landing)
    q.append(w @ (arrivals * G(x)))
    landing = across @ (w * arrivals)
q = np.array(q)
W_crossings = np.sum(q * (-1.0) ** np.arange(len(q)))
assert abs(q[0] - W1) < 2e-6
assert abs(W_crossings - W2) < 5e-6                # quadrature error only
pass_second = 1 - q[1] / q[0]
return_again = q[2] / q[1]
assert pass_second > W1 and return_again > 1 - W1

# cosine stream started at the joint: one and two successive reflections
arrivals = np.linalg.solve(half_matrix, 4 * G(x))
reflect_once = w @ (arrivals * G(x))
arrivals = np.linalg.solve(half_matrix, across @ (w * arrivals))
reflect_twice = w @ (arrivals * G(x))
assert abs(reflect_once - (1 - W1)) < 2e-6
assert abs(q[1] - (reflect_once - reflect_twice)) < 5e-6
assert reflect_twice > reflect_once ** 2
W_first_entry = W1 * (1 + pass_second - W1) / (2 - W1)
first_share = (W_first_entry - W_oatley) / (W2 - W_oatley)

# ---- independent trajectory simulation ----
rng = np.random.default_rng(12345)


def polar_to_direction(cosine):
    phi = 2 * np.pi * rng.random(len(cosine))
    sine = np.sqrt(np.maximum(0, 1 - cosine ** 2))
    return np.column_stack((sine * np.cos(phi), sine * np.sin(phi), cosine))


def disk_points(number):
    radius = 0.5 * np.sqrt(rng.random(number))
    phi = 2 * np.pi * rng.random(number)
    return np.column_stack((radius * np.cos(phi), radius * np.sin(phi),
                            np.zeros(number)))


def cosine_directions(number):
    return polar_to_direction(np.sqrt(1 - rng.random(number)))


def trace(position, direction, length, specular=0.0, loss=0.0):
    """Return exit positions (z reset to 0), exit directions, total path."""
    exit_pos, exit_dir, path = [], [], 0.0
    while len(position):
        a = np.maximum(np.sum(direction[:, :2] ** 2, axis=1), 1e-30)
        b = np.sum(position[:, :2] * direction[:, :2], axis=1)
        c = np.minimum(np.sum(position[:, :2] ** 2, axis=1) - 0.25, 0)
        step = (-b + np.sqrt(b * b - a * c)) / a
        z_new = position[:, 2] + step * direction[:, 2]
        far = z_new >= length
        back = z_new <= 0
        stay = ~(far | back)
        far_step = (length - position[far, 2]) / direction[far, 2]
        leaving = position[far] + far_step[:, None] * direction[far]
        leaving[:, 2] = 0
        exit_pos.append(leaving)
        exit_dir.append(direction[far])
        moving_back = back & (direction[:, 2] < 0)
        path += far_step.sum() + step[stay].sum()
        path += np.sum(-position[moving_back, 2] / direction[moving_back, 2])
        position = position[stay] + step[stay, None] * direction[stay]
        direction = direction[stay]
        if loss > 0:
            keep = rng.random(len(position)) >= loss
            position, direction = position[keep], direction[keep]
        radius = np.hypot(position[:, 0], position[:, 1])
        position[:, :2] *= (0.5 / radius)[:, None]
        nx, ny = -2 * position[:, 0], -2 * position[:, 1]
        local = cosine_directions(len(position))
        diffuse = np.column_stack((local[:, 2] * nx - local[:, 0] * ny,
                                   local[:, 2] * ny + local[:, 0] * nx,
                                   local[:, 1]))
        if specular > 0:
            mirror = rng.random(len(position)) < specular
            normal_speed = direction[:, 0] * nx + direction[:, 1] * ny
            mirrored = direction.copy()
            mirrored[:, 0] -= 2 * normal_speed * nx
            mirrored[:, 1] -= 2 * normal_speed * ny
            diffuse[mirror] = mirrored[mirror]
        direction = diffuse
    return np.concatenate(exit_pos), np.concatenate(exit_dir), path


def sigma(p, number):
    return np.sqrt(p * (1 - p) / number)


N = 600_000
out_pos, out_dir, _ = trace(disk_points(N), cosine_directions(N), 1.0)
M = len(out_pos)
mc_W1 = M / N
far_pos, _, path = trace(disk_points(N), cosine_directions(N), 2.0)
mc_W2 = len(far_pos) / N
mean_path = path / N
assert abs(mc_W1 - W1) < 4.5 * sigma(W1, N)
assert abs(mc_W2 - W2) < 4.5 * sigma(W2, N)
assert abs(mean_path / 4.0 - 1) < 0.015            # twice the tube length

mean_cos = out_dir[:, 2].mean()
assert mean_cos > 2 / 3 + 0.005
mc_same = len(trace(out_pos, out_dir, 1.0)[0]) / M
mc_angle = len(trace(disk_points(M), polar_to_direction(out_dir[:, 2]),
                     1.0)[0]) / M
mc_place = len(trace(out_pos, cosine_directions(M), 1.0)[0]) / M
sig_M = sigma(pass_second, M)
assert abs(mc_same - pass_second) < 4.5 * sig_M
assert mc_angle > W1 + 4.5 * sig_M                 # direction alone helps

# scramble the molecules at every crossing of the joint
forward, scrambled_out = M, 0
while forward > 0:
    passed = len(trace(disk_points(forward), cosine_directions(forward),
                       1.0)[0])
    scrambled_out += passed
    backward = forward - passed
    if backward == 0:
        break
    lost = len(trace(disk_points(backward), cosine_directions(backward),
                     1.0)[0])
    forward = backward - lost
mc_scrambled = scrambled_out / N
assert abs(mc_scrambled - W_oatley) < 4.5 * sigma(W_oatley, N)
assert W2 - mc_scrambled > 4.5 * sigma(W_oatley, N)

# ---- other equal pairs ----
pairs = []
for each in (0.5, 1.0, 2.0, 5.0, 10.0):
    single, joined = clausing(each), clausing(2 * each)
    joined_rule = oatley(single, single)
    assert joined_rule < joined
    pairs.append((each, joined_rule, joined, 100 * (joined_rule / joined - 1)))

# ---- SiH4 in a hole through mask and film (rough process values) ----
diameter_nm, mask_nm, film_nm = 100.0, 100.0, 100.0
pressure_mTorr, temperature_K, molecule_nm = 100.0, 500.0, 0.5
mass_u = 28.085 + 4 * 1.008
depth_nm = mask_nm + film_nm
pressure = pressure_mTorr * 1e-3 * const.torr
thermal = const.k * temperature_K
mass = mass_u * const.atomic_mass
flux = 1e-4 * pressure / np.sqrt(2 * np.pi * mass * thermal)
free_path_nm = 1e9 * thermal / (
    np.sqrt(2) * np.pi * (molecule_nm * 1e-9) ** 2 * pressure)
collision_chance = 2 * depth_nm / free_path_nm
assert collision_chance < 0.01
W_size = clausing(depth_nm / (diameter_nm - molecule_nm))
W_narrow = clausing(depth_nm / (diameter_nm - 5))
W_loss_small, W_loss_large = clausing(2.0, 0.001), clausing(2.0, 0.1)
mc_loss = len(trace(disk_points(N), cosine_directions(N), 2.0,
                    loss=0.1)[0]) / N
assert abs(mc_loss - W_loss_large) < 4.5 * sigma(W_loss_large, N)
W_specular = len(trace(disk_points(N), cosine_directions(N), 2.0,
                       specular=0.1)[0]) / N
assert W_specular > W2 + 4.5 * sigma(W2, N)

# ---- printed results; probabilities and ratios have unit 1 ----
print(f"W single tube, L/D=1 (Clausing) [1]: {W1:.5f}")
print(f"W joined, Oatley [1]: {W_oatley:.5f}")
print(f"W joined, L/D=2 (Clausing) [1]: {W2:.5f}")
print(f"gap Clausing - Oatley [1]: {W2 - W_oatley:.5f}")
print(f"Oatley relative error [%]: {100 * (W_oatley / W2 - 1):.2f}")
print(f"view factors F(1), F(2) [1]: {F(1.0):.5f}, {F(2.0):.5f}")
for k in range(5):
    rule = W1 * (1 - W1) ** k
    print(f"q_{k + 1} exact, Oatley [1]: {q[k]:.5f}, {rule:.5f}")
print(f"alternating sum of exact q_k [1]: {W_crossings:.5f}")
print(f"first crosser passes tube two, a [1]: {pass_second:.5f}")
print(f"second crosser returns, q3/q2 [1]: {return_again:.5f}")
print(f"cosine stream reflected, r [1]: {reflect_once:.5f}")
print(f"reflected twice, m [1]: {reflect_twice:.5f}")
print(f"r squared [1]: {reflect_once ** 2:.5f}")
print(f"reflected again if reflected, m/r [1]: "
      f"{reflect_twice / reflect_once:.5f}")
print(f"W with only first entry corrected [1]: {W_first_entry:.5f}")
print(f"share of gap from first entry [%]: {100 * first_share:.1f}")
print(f"simulated molecules per run [1]: {N}")
print(f"simulated W, L/D=1 and 2 [1]: {mc_W1:.4f}, {mc_W2:.4f}")
print(f"simulated W, scrambled at joint [1]: {mc_scrambled:.4f}")
print(f"standard error of W at L/D=2 [1]: {sigma(W2, N):.4f}")
print(f"mean cosine: inlet, exit of tube one [1]: {2 / 3:.4f}, {mean_cos:.4f}")
print(f"tube two, exit stream unchanged [1]: {mc_same:.4f}")
print(f"tube two, only polar angles kept [1]: {mc_angle:.4f}")
print(f"tube two, only positions kept [1]: {mc_place:.4f}")
print(f"standard error of these three [1]: {sig_M:.4f}")
for each, rule, joined, error in pairs:
    print(f"two tubes L/D={each:g}: Oatley, Clausing [1], error [%]: "
          f"{rule:.4f}, {joined:.4f}, {error:.2f}")
print(f"hole diameter, mask, film [nm]: {diameter_nm:g}, {mask_nm:g}, "
      f"{film_nm:g}")
print(f"SiH4 pressure [mTorr]: {pressure_mTorr:g}")
print(f"gas temperature [K]: {temperature_K:g}")
print(f"SiH4 mass [u]: {mass_u:.3f}")
print(f"rough collision diameter [nm]: {molecule_nm:g}")
print(f"impingement flux [cm^-2 s^-1]: {flux:.3e}")
print(f"first-arrival flux, Oatley [cm^-2 s^-1]: {flux * W_oatley:.3e}")
print(f"first-arrival flux, Clausing [cm^-2 s^-1]: {flux * W2:.3e}")
print(f"mean free path [nm]: {free_path_nm:.3e}")
print(f"Knudsen number, path/diameter [1]: {free_path_nm / diameter_nm:.0f}")
print(f"simulated mean path per visit [nm]: {mean_path * diameter_nm:.1f}")
print(f"gas-collision chance per visit [1]: {collision_chance:.1e}")
print(f"W with finite molecule size [1]: {W_size:.5f}")
print(f"W with hole 5 nm narrower [1]: {W_narrow:.5f}")
print(f"W with 10% specular reflection [1]: {W_specular:.4f}")
print(f"W with wall loss 0.001 per hit [1]: {W_loss_small:.5f}")
print(f"W with wall loss 0.1 per hit [1]: {W_loss_large:.5f}")
print("all good")
```

Running it gives:

```
W single tube, L/D=1 (Clausing) [1]: 0.51423
W joined, Oatley [1]: 0.34610
W joined, L/D=2 (Clausing) [1]: 0.35657
gap Clausing - Oatley [1]: 0.01047
Oatley relative error [%]: -2.94
view factors F(1), F(2) [1]: 0.17157, 0.05573
q_1 exact, Oatley [1]: 0.51423, 0.51423
q_2 exact, Oatley [1]: 0.23803, 0.24980
q_3 exact, Oatley [1]: 0.12137, 0.12134
q_4 exact, Oatley [1]: 0.06191, 0.05895
q_5 exact, Oatley [1]: 0.03158, 0.02863
alternating sum of exact q_k [1]: 0.35657
first crosser passes tube two, a [1]: 0.53711
second crosser returns, q3/q2 [1]: 0.50989
cosine stream reflected, r [1]: 0.48577
reflected twice, m [1]: 0.24774
r squared [1]: 0.23597
reflected again if reflected, m/r [1]: 0.50999
W with only first entry corrected [1]: 0.35402
share of gap from first entry [%]: 75.7
simulated molecules per run [1]: 600000
simulated W, L/D=1 and 2 [1]: 0.5157, 0.3566
simulated W, scrambled at joint [1]: 0.3474
standard error of W at L/D=2 [1]: 0.0006
mean cosine: inlet, exit of tube one [1]: 0.6667, 0.7426
tube two, exit stream unchanged [1]: 0.5368
tube two, only polar angles kept [1]: 0.5768
tube two, only positions kept [1]: 0.5170
standard error of these three [1]: 0.0009
two tubes L/D=0.5: Oatley, Clausing [1], error [%]: 0.5060, 0.5142, -1.60
two tubes L/D=1: Oatley, Clausing [1], error [%]: 0.3461, 0.3566, -2.94
two tubes L/D=2: Oatley, Clausing [1], error [%]: 0.2170, 0.2253, -3.68
two tubes L/D=5: Oatley, Clausing [1], error [%]: 0.1055, 0.1093, -3.45
two tubes L/D=10: Oatley, Clausing [1], error [%]: 0.0578, 0.0594, -2.74
hole diameter, mask, film [nm]: 100, 100, 100
SiH4 pressure [mTorr]: 100
gas temperature [K]: 500
SiH4 mass [u]: 32.117
rough collision diameter [nm]: 0.5
impingement flux [cm^-2 s^-1]: 2.772e+19
first-arrival flux, Oatley [cm^-2 s^-1]: 9.594e+18
first-arrival flux, Clausing [cm^-2 s^-1]: 9.884e+18
mean free path [nm]: 4.662e+05
Knudsen number, path/diameter [1]: 4662
simulated mean path per visit [nm]: 400.6
gas-collision chance per visit [1]: 8.6e-04
W with finite molecule size [1]: 0.35550
W with hole 5 nm narrower [1]: 0.34571
W with 10% specular reflection [1]: 0.3906
W with wall loss 0.001 per hit [1]: 0.35488
W with wall loss 0.1 per hit [1]: 0.23651
all good
```
